**Simulated test of the space difference in self-aligned double patterning**

For a width error \(\delta\) common to all mandrels, with fixed pitch \(P\), fixed spacer width \(S\) and nominally equal spaces, the core space minus the gap space is \(2\delta\). The core space is where a mandrel stood, and the gap space lies between spacers of neighbouring mandrels. The program builds the pattern by simulated conformal deposition, vertical etch and mandrel removal, and then measures the lines and spaces that remain. It asserts the result for common errors from −3 nm to +3 nm, together with an unchanged line width and an unchanged mean space. It also asserts the general relation for unequal and displaced mandrels, the value \(3\delta/2\) for a single faulty mandrel, the effect of a spacer error, and the closing of the gaps when \(\delta\) reaches the nominal mandrel width. For \(P=80\) nm, \(S=18\) nm and \(\delta=1.5\) nm, the output shows spaces of 23.5 nm and 20.5 nm, which differ by 3.0 nm. With only one faulty mandrel the difference is 2.25 nm, and with a common mandrel error and spacers 0.5 nm too thick it is 4.0 nm.

## Check in Python

```python
"""Self-aligned double patterning, spacer-is-line form.

Result under test: if all mandrels have the same width error delta, at fixed
pitch and fixed spacer width, and the nominal spaces are equal, then
    core space - gap space = 2 * delta.
Core space: where a mandrel stood. Gap space: between spacers of neighbouring
mandrels. P: mandrel pitch, S: spacer width, M0: nominal mandrel width,
H: mandrel height, sigma: spacer width error, u: mandrel centre displacement.

The pattern is made by simulated conformal deposition, vertical etch and
mandrel removal, and is then measured. Lengths inside the simulation are
whole pixels, so the comparisons of widths are exact.
"""
import numpy as np

PIXEL = 0.05  # nm


def to_pixels(length_nm):
    return int(round(length_nm / PIXEL))


P = to_pixels(80.0)
S = to_pixels(18.0)
H = to_pixels(60.0)
M0 = P // 2 - S
N = 6  # mandrels in the periodic simulation cell


def make_spacers(widths, shifts, thickness):
    """Return True at each pixel where a spacer remains."""
    surface = np.zeros(N * P)
    for n in range(N):
        left = n * P + P // 2 + shifts[n] - widths[n] // 2
        surface[left:left + widths[n]] = H
    # The film top is the upper envelope of disks centred on the surface.
    film_top = surface + thickness
    for d in range(1, thickness + 1):
        rise = np.sqrt(thickness**2 - d**2)
        neighbour = np.maximum(np.roll(surface, d), np.roll(surface, -d))
        film_top = np.maximum(film_top, neighbour + rise)
    after_etch = film_top - thickness
    return after_etch > surface + 1e-9


def measure(widths, shifts=None, thickness=S):
    """Return core spaces, gap spaces, line widths and line centres."""
    if shifts is None:
        shifts = np.zeros(N, dtype=int)
    solid = make_spacers(widths, shifts, thickness)
    before = np.roll(solid, 1)
    starts = np.flatnonzero(solid & ~before)
    ends = np.flatnonzero(~solid & before)
    assert len(starts) == len(ends) == 2 * N
    next_starts = np.append(starts[1:], starts[0] + N * P)
    spaces = next_starts - ends
    return spaces[0::2], spaces[1::2], ends - starts, (starts + ends) / 2


def uniform(delta):
    return np.full(N, M0 + delta, dtype=int)


# Nominal pattern: equal spaces and unchanged spacer width.
core0, gap0, lines0, _ = measure(uniform(0))
assert np.all(core0 == gap0)
assert np.all(lines0 == S)

# Common width errors of both signs, and the largest error within a limit.
limit = to_pixels(2.0)
allowed = []
for delta in range(-to_pixels(3.0), to_pixels(3.0) + 1, 4):
    core, gap, lines, _ = measure(uniform(delta))
    assert np.all(core - gap == 2 * delta)
    assert np.all(core + gap == core0 + gap0)
    assert np.all(lines == S)
    if np.max(np.abs(core - gap)) <= limit:
        allowed.append(abs(delta))
largest_allowed = max(allowed)
assert 2 * largest_allowed == limit

# Worked case and its line spacings.
delta = to_pixels(1.5)
core1, gap1, lines1, centres1 = measure(uniform(delta))
across_core = centres1[1::2] - centres1[0::2]
across_gap = centres1[2::2] - centres1[1:-1:2]
assert np.all(across_core == P / 2 + delta)
assert np.all(across_gap == P / 2 - delta)

# One faulty mandrel among correct ones.
single = uniform(0)
single[2] += delta
core2, gap2, _, _ = measure(single)
right_difference = core2[2] - gap2[2]
left_difference = core2[2] - gap2[1]
assert right_difference == left_difference == 1.5 * delta

# Unequal width errors together with unequal centre displacements.
rng = np.random.default_rng(4)
for _ in range(10):
    errors = 2 * rng.integers(-25, 26, N)
    u = rng.integers(-20, 21, N)
    core, gap, _, _ = measure(M0 + errors, u)
    next_errors, next_u = np.roll(errors, -1), np.roll(u, -1)
    predicted = (3 * errors + next_errors) / 2 - (next_u - u)
    assert np.all(core - gap == predicted)

# Spacer error: the core stays, the gap changes by twice the error.
for sigma in (-to_pixels(0.5), to_pixels(0.5)):
    core3, gap3, lines3, _ = measure(uniform(delta), thickness=S + sigma)
    assert np.all(core3 == core1)
    assert np.all(gap3 == gap1 - 2 * sigma)
    assert np.all(core3 - gap3 == 2 * (delta + sigma))

# The gaps are open just below delta = M0 and closed at delta = M0.
no_shift = np.zeros(N, dtype=int)
space_counts = []
for error in (M0 - 2, M0):
    solid = make_spacers(uniform(error), no_shift, S)
    space_counts.append(int(np.sum(~solid & np.roll(solid, 1))))
assert space_counts == [2 * N, N]


def show(label, pixels):
    print(f"{label}: {float(pixels) * PIXEL:.2f} nm")


print("Inputs")
show("mandrel pitch P", P)
show("spacer width S", S)
show("mandrel height H", H)
show("nominal mandrel width M0", M0)
show("common mandrel width error delta", delta)
print("Measured on the simulated pattern, nominal")
show("core space", core0[0])
show("gap space", gap0[0])
print("Measured with the common mandrel error")
show("mandrel width", M0 + delta)
show("core space", core1[0])
show("gap space", gap1[0])
show("core minus gap", core1[0] - gap1[0])
show("mean space", (core1[0] + gap1[0]) / 2)
show("line width", lines1[0])
show("line spacing across core", across_core[0])
show("line spacing across gap", across_gap[0])
print("Measured with only one faulty mandrel, same delta")
show("its core space", core2[2])
show("adjacent gap space", gap2[2])
show("core minus adjacent gap", right_difference)
print("Measured with common delta and thicker spacers")
show("spacer error sigma", sigma)
show("core space", core3[0])
show("gap space", gap3[0])
show("core minus gap", core3[0] - gap3[0])
print("Tolerance and range")
show("chosen limit on space difference", limit)
show("largest allowed common mandrel error", largest_allowed)
show("common error at which gaps close", M0)
print("every check passed")
```

Output:

```
Inputs
mandrel pitch P: 80.00 nm
spacer width S: 18.00 nm
mandrel height H: 60.00 nm
nominal mandrel width M0: 22.00 nm
common mandrel width error delta: 1.50 nm
Measured on the simulated pattern, nominal
core space: 22.00 nm
gap space: 22.00 nm
Measured with the common mandrel error
mandrel width: 23.50 nm
core space: 23.50 nm
gap space: 20.50 nm
core minus gap: 3.00 nm
mean space: 22.00 nm
line width: 18.00 nm
line spacing across core: 41.50 nm
line spacing across gap: 38.50 nm
Measured with only one faulty mandrel, same delta
its core space: 23.50 nm
adjacent gap space: 21.25 nm
core minus adjacent gap: 2.25 nm
Measured with common delta and thicker spacers
spacer error sigma: 0.50 nm
core space: 23.50 nm
gap space: 19.50 nm
core minus gap: 4.00 nm
Tolerance and range
chosen limit on space difference: 2.00 nm
largest allowed common mandrel error: 1.00 nm
common error at which gaps close: 22.00 nm
every check passed
```
